# Shallow donors in GaAs: the scaled hydrogen atom and its first corrections

## Result

An electron bound to a singly charged donor in a semiconductor can behave like the electron of a hydrogen atom with a changed mass and a weakened attraction. Let $m$ be the effective mass in electron masses and $\varepsilon$ the static dielectric constant. In Hartree atomic units, the binding energy $B$ and the Bohr radius $a_*$ are, to leading order,

$$B=\frac{m}{2\varepsilon^2},\qquad a_*=\frac{\varepsilon}{m}. \tag{1}$$

For GaAs, with the rough value $m=0.067$ and the working choice $\varepsilon=12.6$, they are about $5.7$ meV and $10$ nm. A sphere of this radius contains about $9\times10^4$ primitive cells.

Let $a$ be the lattice constant. The small parameter is $a/a_*$, here about $1/17.5$. Two first-order corrections to the level will be derived:

$$E\simeq-\frac{1}{2ma_*^2}+\frac{v\,\Delta U}{\pi a_*^3}-\frac{5\beta}{a_*^4}. \tag{2}$$

The first term is $-B$, rewritten with $\varepsilon=ma_*$. In the second, $\Delta U$ is a weak extra potential in the donor's own cell, of volume $v$. In the third, $\beta$ measures the departure of the band from a parabola. The mixing of other bands by the donor's field, which can be of similar size to the third term, is left out. Energies are measured from the conduction-band edge, so a bound level is negative.

## From the lattice to a smooth equation

Assume one nondegenerate band with an isotropic minimum at $\mathbf k=0$. Write the donor state as a sum of localized band orbitals, one per cell, with amplitudes $\sqrt v\,F(\mathbf R)$ at the lattice points $\mathbf R$. If $T$ denotes the hopping energies and $U$ the donor potential, taken diagonal in these orbitals, then

$$\sum_{\mathbf R'}T(\mathbf R-\mathbf R')F(\mathbf R')+U(\mathbf R)F(\mathbf R)=E\,F(\mathbf R). \tag{3}$$

Without the donor, $F=e^{i\mathbf k\cdot\mathbf R}$ solves this equation. Setting $\mathbf S=\mathbf R-\mathbf R'$ gives the band energy

$$E_b(\mathbf k)=\sum_{\mathbf S}T(\mathbf S)e^{-i\mathbf k\cdot\mathbf S}. \tag{4}$$

With the donor present, suppose that $F$ changes little over the range of the hopping. Then

$$F(\mathbf R-\mathbf S)\simeq F-\sum_iS_i\,\partial_iF+\frac12\sum_{ij}S_iS_j\,\partial_i\partial_jF.$$

The sums over $\mathbf S$ that now appear are derivatives of (4) at $\mathbf k=0$:

- $\sum T=E_b(0)=0$, because energies start at the band edge.
- $\sum T S_i=i\,\partial E_b/\partial k_i=0$, because the edge is a minimum.
- $\sum T S_iS_j=-\partial^2E_b/\partial k_i\partial k_j=-\delta_{ij}/m$, which defines the effective mass.

The hopping term therefore becomes $-\nabla^2F/(2m)$. The effect of the crystal on the motion has been condensed into the curvature of the band.

The donor has one valence electron more than the atom it replaces, so its ion core carries one extra unit of positive charge. Far from it, on the scale of many cells, the crystal responds as a dielectric and the electron's potential energy is $-1/(\varepsilon r)$. Using this form everywhere gives the leading-order problem

$$-\frac{1}{2m}\nabla^2F-\frac{1}{\varepsilon r}F=EF. \tag{5}$$

The function $F$ is an envelope. The full wavefunction also oscillates within each cell, but those oscillations belong to the band orbitals and are already accounted for in $m$.

## Scaling to hydrogen

Set $\mathbf r=L\mathbf x$, with a length $L$ still to be chosen. Each derivative brings a factor $1/L$, so (5) becomes

$$-\frac{1}{2mL^2}\nabla_x^2F-\frac{1}{\varepsilon L}\frac1xF=EF.$$

The two terms have the same relative weight as in hydrogen if $1/(mL^2)=1/(\varepsilon L)$. This requires $L=\varepsilon/m=a_*$. The common factor is then $1/(\varepsilon L)=m/\varepsilon^2$, and

$$\left(-\frac12\nabla_x^2-\frac1x\right)F=\frac{\varepsilon^2E}{m}F. \tag{6}$$

Try $f=e^{-x}$. For a spherical function, $\nabla_x^2f=f''+2f'/x=f-2f/x$. Hence

$$-\frac12\nabla_x^2f-\frac1xf=-\frac12f+\frac1xf-\frac1xf=-\frac12f.$$

The function has no nodes, so it is the ground state. Its eigenvalue gives $\varepsilon^2E/m=-1/2$, that is, $E=-m/(2\varepsilon^2)$, as in (1).

To normalize the envelope, use

$$\int_0^\infty4\pi r^2e^{-2r/a_*}\,dr=4\pi\,\frac{2}{(2/a_*)^3}=\pi a_*^3,$$

which gives

$$F(r)=\frac{e^{-r/a_*}}{\sqrt{\pi a_*^3}}. \tag{7}$$

A small mass makes confinement costly in kinetic energy, and a large $\varepsilon$ weakens the attraction. Both enlarge the orbit and reduce the binding. Setting $m=\varepsilon=1$ recovers the hydrogen formulas, although a lattice description would then have no large orbit to justify it.

## The numbers for GaAs

For hydrogen with a fixed nucleus, the binding energy is half a hartree, $13.6057$ eV, and the Bohr radius is one bohr, $0.05292$ nm. The two scale factors are

$$\frac{m}{\varepsilon^2}=\frac{0.067}{12.6^2}=4.22\times10^{-4},\qquad
\frac{\varepsilon}{m}=\frac{12.6}{0.067}=188.1.$$

Therefore

$$B=13.6057\ \mathrm{eV}\times4.22\times10^{-4}=5.74\ \mathrm{meV},$$

$$a_*=0.05292\ \mathrm{nm}\times188.1=9.95\ \mathrm{nm}.$$

The second figure of the energy should not be trusted too far. The dielectric constant of GaAs is roughly $13$, and $12.6$ is only a working choice. If $\varepsilon$ is varied from $12.5$ to $13$, $B$ falls from $5.83$ to $5.39$ meV, while $a_*$ grows from $9.87$ to $10.27$ nm. The energy is the more sensitive of the two because it contains $\varepsilon^{-2}$, whereas the radius contains $\varepsilon$ to the first power.

## Counting the cells

The probability of finding the electron between $r$ and $r+dr$ is $4\pi r^2F^2dr$. Its density is proportional to $r^2e^{-2r/a_*}$, whose derivative vanishes at $r=a_*$. The Bohr radius is thus the most probable distance from the donor. It is not an edge of the orbit.

GaAs has a face-centred cubic lattice, with four primitive cells in each cube of side $a$. Hence $v=a^3/4$. With the rough value $a=0.57$ nm, $v=0.0463$ nm$^3$. The sphere of radius $a_*$ has volume $4128$ nm$^3$, and the number of primitive cells in it is

$$N=\frac{4\pi a_*^3/3}{a^3/4}=\frac{16\pi}{3}\left(\frac{a_*}{a}\right)^3\approx8.9\times10^4. \tag{8}$$

Counting the lattice points one by one, with the donor at the centre, gives $89103$. The volume formula gives $89169$ for the same inputs. The small difference comes from the cells cut by the surface of the sphere.

How much of the electron is in this sphere? With $s=r/a_*$, the probability inside $x$ Bohr radii is

$$P(x)=\int_0^x4s^2e^{-2s}ds=1-e^{-2x}(1+2x+2x^2). \tag{9}$$

The right side vanishes at $x=0$, and its derivative is

$$2e^{-2x}(1+2x+2x^2)-e^{-2x}(2+4x)=4x^2e^{-2x},$$

as required. At $x=1$ the probability is $32.3$ percent, so about two thirds of the electron lies outside the sphere. Solving $P(x)=0.9$ numerically gives $x=2.66$, or $26.5$ nm. That larger sphere contains about $1.7\times10^6$ primitive cells.

The count supports the approximation in two ways. First, $F$ changes over the distance $a_*$, so the important wavenumbers are of order $1/a_*$. Compared with the size $2\pi/a$ of the Brillouin zone, this is

$$\frac{1/a_*}{2\pi/a}=\frac{a}{2\pi a_*}=0.0091.$$

The electron samples a small neighbourhood of the band minimum, where the Taylor expansion is good. Second, the donor's own cell, where $-1/(\varepsilon r)$ is least reliable, holds little of the electron. If $F$ is treated as constant across that cell, its probability is

$$p_0=v\,F(0)^2=\frac{v}{\pi a_*^3}=\frac{4}{3N}=1.5\times10^{-5}. \tag{10}$$

## First correction from the donor's cell

At the centre, the attraction depends on which atom the donor is, and a macroscopic dielectric constant has no clear meaning there. Represent the difference from the leading-order potential by an energy $\Delta U$ confined to one cell. To first order, the level shifts by the expectation value of the perturbation:

$$\delta E_{\rm cell}=p_0\,\Delta U=\frac{v\,\Delta U}{\pi a_*^3}. \tag{11}$$

An attractive $\Delta U<0$ lowers the level and increases the binding. For a magnitude of $1$ eV,

$$|\delta E_{\rm cell}|=1.5\times10^{-5}\times1\ \mathrm{eV}=0.015\ \mathrm{meV},$$

about $0.3$ percent of $B$. This number sets a scale, but first order requires $|\Delta U|\,G\ll1$, where $G$ is the average of $1/E_b(\mathbf k)$ over the Brillouin zone. Repeated scattering from the cell multiplies (11) by about $1/(1+G\,\Delta U)$. The lowest conduction band of GaAs lies far below the parabola over most of the zone, with side valleys only a few tenths of an electronvolt up, and an empirical pseudopotential band gives $G\approx0.7$ eV$^{-1}$. An electronvolt is therefore not weak for GaAs: the factor is about $4$ for $\Delta U=-1$ eV and about $0.6$ for $+1$ eV, and an attraction of about $1.3$ eV would bind a state by itself. Short of that threshold the shift remains a small fraction of $B$, about $1$ percent for $-1$ eV.

Dividing (11) by $B=1/(2ma_*^2)$ shows how the correction scales:

$$\frac{\delta E_{\rm cell}}{B}=\frac{2mv\,\Delta U}{\pi a_*}.$$

For fixed $m$, $v$ and $\Delta U$, the relative correction decreases as $1/a_*$. The central probability falls as $a_*^{-3}$, but the binding energy itself falls as $a_*^{-2}$.

A first-order estimate made with the exact probability has a definite bias. Let $p$ be the central-cell probability in the exact ground state before the perturbation; $p_0$ of (10) is only an approximation to it, so the bias carries over to (11) only as far as $p_0$ equals $p$. Using that state as a trial state for the perturbed problem gives

$$E(\Delta U)\le E(0)+p\,\Delta U, \tag{12}$$

by the variational principle. A repulsive perturbation therefore raises the level by no more than $p\,\Delta U$, because the electron can move away from the cell. An attractive one lowers it by at least $p|\Delta U|$, because the electron can move in. If the attraction is strong enough to bind the electron by itself within a few cells, the state is no longer shallow and the expansion fails.

## First correction from the shape of the band

Suppose that the next term of the band energy is isotropic:

$$E_b(k)=\frac{k^2}{2m}-\beta k^4. \tag{13}$$

Its first-order effect is $-\beta\langle k^4\rangle$. To find the average, work in units of $a_*$ and use the result above, $-\nabla_x^2f=(-1+2/x)f$. Since $k^4$ is the square of $-\nabla^2$, its expectation value is the squared norm of this function:

$$a_*^4\langle k^4\rangle=\left\langle\left(-1+\frac2x\right)^2\right\rangle
=1-4\left\langle\frac1x\right\rangle+4\left\langle\frac1{x^2}\right\rangle.$$

The radial density $4x^2e^{-2x}$ gives

$$\left\langle\frac1x\right\rangle=4\int_0^\infty xe^{-2x}dx=1,\qquad
\left\langle\frac1{x^2}\right\rangle=4\int_0^\infty e^{-2x}dx=2.$$

Hence $a_*^4\langle k^4\rangle=1-4+8=5$, and

$$\delta E_{\rm band}=-\frac{5\beta}{a_*^4}. \tag{14}$$

For $\beta>0$ the band rises less steeply than the parabola. Confinement then costs less kinetic energy, and the binding increases.

A simple model gives the size. Let the departure from the parabola be set by the band gap $E_g$ through $\beta k^4=(k^2/2m)^2/E_g$, so that $\beta=1/(4m^2E_g)$. Because $B^2=1/(4m^2a_*^4)$,

$$\delta E_{\rm band}=-\frac{5B^2}{E_g},\qquad \frac{|\delta E_{\rm band}|}{B}=\frac{5B}{E_g}. \tag{15}$$

With a rough gap of $1.4$ eV, the room-temperature value, $B/E_g=0.0041$; the low-temperature gap of about $1.5$ eV lowers this ratio by less than a tenth. The correction is about $2$ percent of $B$, or $0.1$ meV. This is the result of a one-band model and not a prediction for GaAs, because the donor's field also mixes the conduction band with other bands, and that effect is of the same order in $B/E_g$.

An example shows how much this can matter. Suppose that the whole effective mass comes from coupling to $p$-like valence bands, taken as flat. Eliminating them replaces $1/m$ in the kinetic energy by $E_g/[m(E_g+E-U)]$, with $U=-1/(\varepsilon r)$. Without the donor this gives $E(1+E/E_g)=k^2/2m$, whose quartic term is again $-\beta k^4$. With the donor, $|\nabla F|^2=F^2/a_*^2$ and $\langle E-U\rangle=-B+2B=B$, so the first-order shift is $-B^2/E_g$. This is only one fifth of (15), or about $0.02$ meV.

Within the one-band model there is a further limit: the quartic term is only the start of an expansion that cannot be continued term by term: the cusp of (7) at $r=0$ gives a tail of large wavenumbers, and $\langle k^6\rangle$ diverges. For the band $E_b(1+E_b/E_g)=k^2/2m$, whose quartic term is the one used here, the departure from the parabola is $E_b^2/E_g$. This is smaller than $\beta k^4$ at every nonzero $k$, and the first-order shift in the one-band treatment is about $1.6$ percent of $B$.

The two corrections illustrate the difference between asymptotic order and numerical size. If $a_*$ grows while the band and $\Delta U$ stay fixed, (14) falls as $a_*^{-4}$ and (11) as $a_*^{-3}$, so the cell term eventually dominates. At the actual radius, the one-band term (15) is larger than the first-order cell term (11) for $|\Delta U|=1$ eV. The smaller shift of the two-band example is only comparable to it.

## A lattice on which the approximation can fail

To see what happens when the orbit is not large, take a simple-cubic lattice with one orbital per site and nearest-neighbour hopping. This is a model and not GaAs. Here $v=a^3$, and the band is

$$E_b=\frac{1}{ma^2}\sum_{i=x,y,z}\left[1-\cos(k_ia)\right]
\simeq\frac{k^2}{2m}-\frac{a^2}{24m}\sum_i k_i^4.$$

Place the donor on a site and give every other site the energy $-1/(\varepsilon R)$. On the donor's site this expression diverges, so a separate choice is needed. One choice is the average of $-1/(\varepsilon r)$ over the cubic cell, which is $-c/(\varepsilon a)$ with $c=2.380$. The other is zero, which removes the central attraction altogether.

The ground state was found by numerical diagonalization of the lattice equation, on a cube extending $10a_*$ from the donor in each direction along the axes. The table gives the binding energy divided by the continuum value $B$.

| $a_*/a$ | averaged centre | centre removed |
|---:|---:|---:|
| 1 | 1.121 | 0.675 |
| 2 | 1.018 | 0.841 |
| 4 | 1.001 | 0.939 |

With one cell per Bohr radius, the answer depends strongly on the treatment of a single site. With four, the two choices differ by about $6$ percent of $B$. This is the loss of sensitivity to the centre that a large orbit brings.

Formula (11) can be compared with this difference. Removing the averaged attraction means $\Delta U=+c/(\varepsilon a)$. Using $v=a^3$ and $m/\varepsilon=1/a_*$,

$$\frac{\delta E_{\rm cell}}{B}=\frac{2ma^3}{\pi a_*}\frac{c}{\varepsilon a}
=\frac{2c}{\pi}\left(\frac{a}{a_*}\right)^2. \tag{16}$$

Here the relative correction is of second order in $a/a_*$, because $\Delta U$ is itself a screened Coulomb energy and weakens as $\varepsilon$ grows. At $a_*/a=4$ the formula gives $0.095$, whereas the table gives $1.001-0.939=0.062$. The estimate is too large. This is the direction required by (12): the computed probability on the donor's site for the averaged centre is $p=0.962\,p_0$, so the shift cannot exceed $0.962\times0.095=0.091$ of $B$. The perturbation is not weak at this radius: relative to the hopping energy $1/(2ma^2)$ it is

$$\frac{c}{\varepsilon a}\,2ma^2=2c\,\frac{a}{a_*}=1.19.$$

For a weak perturbation the agreement is much closer. Deepening the averaged centre by $0.1/(ma_*^2)$ at $a_*/a=4$ shifts the computed level by $0.966$ times the value from (11). The factor is below one because (11) uses $p_0$. It is slightly above $p/p_0=0.962$, as (12) requires for an attractive perturbation.

The close agreement in the averaged column should not be credited to the band correction being negligible. By symmetry, the angular average of each $k_i^4$ is $k^4/5$, so $\langle\sum_i k_i^4\rangle=(3/5)(5/a_*^4)=3/a_*^4$. The band term is then $-a^2/(8ma_*^4)$, which increases the binding by the fraction $(a/a_*)^2/4$. At $a_*/a=4$ this is $0.016$, but the total computed excess is $0.001$. The remaining effects must therefore, taken together, nearly cancel it in this model. They include the higher terms of the cosine band, the replacement of a continuous Coulomb potential by values at sites, and the adjustment of the envelope near the donor. The table does not show how much each contributes.

## When the estimate applies

A large number of cells is necessary for the smooth-envelope argument, but it does not establish every assumption in (5).

**Band structure.** The minimum must be nondegenerate and isotropic for a single number $m$ to suffice. With an anisotropic mass the kinetic term is no longer proportional to $\nabla^2$, and the scaling to (6) does not go through. The binding energy must also be small compared with the gap, as it is here.

**Screening.** The static $\varepsilon$ includes the displacement of the ions. They can follow the electron if its characteristic energy $B$ is well below the optical phonon energy. With a rough phonon energy of $36$ meV, the ratio is $0.16$. This supports static screening for an estimate, but it is the least small of the ratios considered here. The remaining coupling of the electron to the phonons is left out of (2).

**Isolation.** The derivation contains one donor. If neighbouring donors are close enough for their envelopes to overlap appreciably, their levels are coupled and (5) must be replaced by a problem with several centres. The relevant length is $a_*\approx10$ nm, not the lattice constant, so donors can interact while separated by many cells. The Mott estimate $n^{1/3}a_*\approx0.25$ puts the loss of isolated levels at a density $n$ of about $2\times10^{16}$ cm$^{-3}$.

**Temperature.** The binding energy corresponds to $B/k_B\approx67$ K. At room temperature $k_BT$ is about $4.5B$ and dilute donors are almost all ionized, so the bound state described here is observed at low temperature.
